# Flux-Conserving Finite Volumes for Heterostructures with Aligned and Misaligned Interfaces

## What symmetry fixes

An electron envelope $\psi(z)$ in a layered semiconductor obeys, with $c(z)=\hbar^2/2m(z)$,

$$-(c\psi')'+V\psi=E\psi .$$

Energies are in eV and lengths in nm, so $c$ is in eV nm². At an abrupt interface both $\psi$ and $q=c\psi'$ are continuous. I call $q$ the flux; it is the flux in the balance equation below, not the probability current. The functions are real and vanish at distant walls.

Multiply by a second function $\phi$ obeying the same conditions and integrate by parts. The wall terms vanish, and the interface terms cancel because $\phi$ and $q$ are continuous:

$$a(\phi,\psi)=\int(c\,\phi'\psi'+V\phi\psi)\,dz=a(\psi,\phi).$$

The kinetic part is symmetric and vanishes if either function is constant. Ask the same of a discrete form that couples only neighbouring nodes. Its matrix is symmetric, so each interval has one coupling $-g$. Its rows sum to zero when the wall nodes are included, so each diagonal entry is the sum of the adjacent $g$. The kinetic form must therefore be

$$\sum_{\rm intervals} g\,\Delta\phi\,\Delta\psi .$$

Since $\psi^2$ is an inverse length, $g$ has the dimension of energy times length, that of $c/h$ for spacing $h$. What remains is to find $g$ when the mass changes inside an interval.

## Two cells by hand

Use dimensionless numbers. Put walls at 0 and 4, unknowns $\psi_1,\psi_2$ at $z=1,2$, and set $V=0$. Let $c=1$ for $z<3/2$ and $c=3$ beyond. The interface lies between the two nodes.

Because $\psi'=q/c$, a constant flux across an interval gives $\Delta\psi=qR$ with $R=\int dz/c$. The three intervals have

$$R=1,\qquad R=\tfrac12+\tfrac12\cdot\tfrac13=\tfrac23,\qquad R=\tfrac23,$$

so $g=1/R=1,\ 3/2,\ 3/2$. These $R$ add like resistances in series. Averaging $c$ in the middle interval would give $c=2$ and $R=1/2$, which is wrong for a constant flux.

Place cell faces midway between nodes, at $1/2,\ 3/2,\ 3$. The cell widths are $1$ and $3/2$. In each cell, incoming minus outgoing flux equals $E$ times the width times $\psi$:

$$\psi_1-\tfrac32(\psi_2-\psi_1)=E\psi_1,$$

$$\tfrac32(\psi_2-\psi_1)+\tfrac32\psi_2=\tfrac32E\psi_2 .$$

In matrix form $K\psi=EW\psi$, with

$$K=\begin{pmatrix}5/2&-3/2\\-3/2&3\end{pmatrix},\qquad W=\begin{pmatrix}1&0\\0&3/2\end{pmatrix}.$$

$K$ is symmetric. Dividing each row by its width gives

$$W^{-1}K=\begin{pmatrix}5/2&-3/2\\-1&2\end{pmatrix},$$

which is not. Its trace is $9/2$ and its determinant $5-3/2=7/2$, so $E=1$ or $7/2$. The eigenvectors are $(1,1)$ and $(3,-2)$. Their ordinary product is $1$, but the product weighted by cell width is $3-\frac32\cdot2=0$. Symmetry belongs to the weighted product, which is the discrete form of $\int\phi\psi\,dz$.

## The general matrix

For nodes $z_i$ with faces at the midpoints, let $w_i$ be the cell width. Integrating the equation over a cell gives the exact balance

$$q_--q_++\int_{\rm cell}(V-E)\psi\,dz=0 .$$

Two approximations close it:

$$q^h=\frac{\psi_{i+1}-\psi_i}{R},\quad R=\int_{z_i}^{z_{i+1}}\frac{dz}{c};\qquad \int_{\rm cell}V\psi\,dz\approx U_i\psi_i,\quad U_i=\int_{\rm cell}V\,dz .$$

The second approximation, with $V$ replaced by 1, also gives $\int_{\rm cell}\psi\,dz\approx w_i\psi_i$. With $W$ the diagonal matrix of the $w_i$, the balances become $K\psi=EW\psi$.

Since $1/c\propto m$, it is the mass that is averaged over the interval, not its inverse.

The flux at a face leaves one cell and enters the next. It contributes $-\psi_{i+1}/R$ to row $i$ and $-\psi_i/R$ to row $i+1$, hence $K_{i,i+1}=K_{i+1,i}=-1/R$. All other entries are diagonal, so $K$ is symmetric for any mesh and any interface position. Collecting the two terms of each face gives

$$\phi^TK\psi=\sum\frac{\Delta\phi\,\Delta\psi}{R}+\sum_i U_i\phi_i\psi_i .$$

The widths are positive, so $\chi=W^{1/2}\psi$ turns the problem into $W^{-1/2}KW^{-1/2}\chi=E\chi$, an ordinary real symmetric matrix with real eigenvalues. On an irregular mesh with random spacings, the matrix built by applying the balances to unit vectors had a largest difference between mirrored entries of 0.21 times its largest entry. After each row was multiplied by its cell width, this ratio was $5\times10^{-17}$.

## Why misalignment need not cost an order

From here the spacing $h$ is uniform near the electron. Insert the exact $\psi$ into the discrete equations. With $\delta q=q^h-q$ at a face, subtracting the exact balance leaves the residual

$$\tau_i=\delta q_--\delta q_++\int_{\rm cell}(V-E)(\psi_i-\psi)\,dz .$$

Let $\psi_h$ be the discrete eigenvector with energy $E_h$. Multiply $K\psi=EW\psi+\tau$ by $\psi_h^T$ and use the symmetry of $K$, which gives $\psi_h^TK\psi=E_h\psi_h^TW\psi$. Then

$$(E_h-E)\,\psi_h^TW\psi=\sum\Delta\psi_h\,\delta q+\sum_i\psi_{h,i}\int_{\rm cell}(V-E)(\psi_i-\psi)\,dz .$$

I take a nondegenerate level whose discrete values and fluxes converge to the exact ones, normalized so that $\psi_h^TW\psi\to1$.

The flux $q^h$ is the average of $q$ over the interval with weight $1/c$. In an interval that does not contain the interface, the weight is centred on the face, $q$ is smooth and $\delta q=O(h^2)$. If the interface lies inside, a mass jump puts the weight off centre and a potential step puts a kink in $q$; either gives $\delta q=O(h)$. This happens in one interval, where $\Delta\psi_h=O(h)$, so the energy error is $O(h^2)$. The interface cell likewise contributes $O(h^2)$ through the potential. Ordinary cells contribute $O(h^3)$ each, and about $1/h$ of them matter. With exact integrals, both placements are second order.

## The aligned coefficient

Let the barrier occupy $z<0$ and the well $z>0$:

$$V=V_0-F_bz\ (z<0),\qquad V=Fz\ (z>0).$$

Write $u=V-E$, with interface values $u_b=V_0-E$ and $u_w=-E$, and let $\psi_0,q_0$ be the values at $z=0$. On each side $q'=u\psi$ and $\psi''=u\psi/c$.

Averaging a quadratic over an interval gives $\delta q=h^2q''/24$. With $\Delta\psi=h\psi'$ and $q''=u'\psi+u\psi'$, the flux terms sum to

$$\frac{h^2}{24}\int(u'\psi\psi'+u\psi'^2)\,dz .$$

In a cell centred at $z_i$, put $x=z-z_i$. Then $\psi_i-\psi=-\psi'x-\psi''x^2/2$ and $u(z)=u+u'x$. With $\int x^2dx=h^3/12$, the potential terms sum to

$$-\frac{h^2}{12}\int u'\psi\psi'\,dz-\frac{h^2}{24}\int\frac{u^2\psi^2}{c}\,dz .$$

In the interface cell the linear term does not cancel, because $u$ and $\psi'$ jump. Its two halves give $h^2B/8$, where

$$B=q_0\psi_0\left(\frac{u_b}{c_b}-\frac{u_w}{c_w}\right).$$

Integrating $(u\psi\psi')'=u'\psi\psi'+u\psi'^2+u^2\psi^2/c$ over the two sides also produces $B$, so the integral in the flux terms equals $B-\int u^2\psi^2/c\,dz$. Finally, $u'=F$ in the well and $-F_b$ in the barrier, while $\int\psi\psi'dz$ is $-\psi_0^2/2$ and $+\psi_0^2/2$. Hence $\int u'\psi\psi'dz=-(F+F_b)\psi_0^2/2$. Adding everything, $E_h-E\approx C_0h^2$ with

$$C_0=\frac B6+\frac{(F+F_b)\psi_0^2}{24}-\frac1{12}\int\frac{u^2\psi^2}{c}\,dz .$$

## What an offset adds

Now put the nodes at $(j+\theta)h$ with integer $j$ and $0\le\theta\le\frac12$. The interface lies between nodes at $(\theta-1)h$ and $\theta h$. The face between them, at $(\theta-\frac12)h$, is in the barrier.

In this interval $\Delta\psi=\int q\,dz/c$ and, to leading order, $\Delta\psi_h=q_0R$. So $\Delta\psi_h\delta q=q_0\int(q-q_{\rm face})\,dz/c$. Using $q=q_0+u_b\psi_0z$ on the left and $q_0+u_w\psi_0z$ on the right, this is $q_0\psi_0h^2$ times

$$-\frac{u_b(1-\theta)^2}{2c_b}+\frac{u_w\theta^2}{2c_w}+u_b\left(\tfrac12-\theta\right)\left(\frac{1-\theta}{c_b}+\frac{\theta}{c_w}\right).$$

The interface cell belongs to the node at $\theta h$, where $\psi_i=\psi_0+q_0\theta h/c_w$. Integrating $u(\psi_i-\psi)$ over its barrier and well parts adds, in the same units,

$$u_b\left[\frac{\theta(\frac12-\theta)}{c_w}+\frac{(\frac12-\theta)^2}{2c_b}\right]+\frac{u_w}{c_w}\left(\frac{\theta^2}{2}-\frac18\right).$$

In the sum, $u_b/c_b$ has the coefficient $\frac18-\theta+\theta^2$, $u_b/c_w$ has $\theta(1-2\theta)$, and $u_w/c_w$ has $\theta^2-\frac18$. Subtracting the value at $\theta=0$, already contained in $C_0$, gives the change of the $h^2$ coefficient:

$$D(\theta)=q_0\psi_0\left[-\frac{u_b\theta(1-\theta)}{c_b}+\frac{u_b\theta(1-2\theta)}{c_w}+\frac{u_w\theta^2}{c_w}\right].$$

For $\theta>\frac12$, reflect the axis: replace $\theta$ by $1-\theta$, exchange $b$ and $w$, and reverse the sign of $q_0$.

Two limits show the origin of $D$. With equal masses it reduces to $-q_0\psi_0V_0\theta^2/c$. With a mass jump but no potential step, $u_b=u_w=u$ and

$$D=q_0\psi_0\,u\,\theta(1-\theta)\left(\frac1{c_w}-\frac1{c_b}\right).$$

Without either jump it vanishes, as it must.

## How first-order errors arise

Suppose the interface interval uses $R+\delta R$ and the cells near it use potential integrals that are wrong by a total $\delta U$, both of order $h$. The discrete flux still tends to $q_0$, so $\Delta\psi_h=q_0(R+\delta R)$. The exact function has $\Delta\psi=q_0R$, hence $\delta q=q_0R/(R+\delta R)-q_0$. Their product is $-q_0^2\delta R$, and

$$\delta E=-q_0^2\,\delta R+\psi_0^2\,\delta U .$$

Point sampling takes $c$ at the face and $V$ at the node. The potential step then sits at the face, so $\delta U=V_0(\theta-\frac12)h$. For $\theta<\frac12$ the whole interval receives the barrier mass, and the mass step moves to the node at $\theta h$. For $\theta>\frac12$ it moves to $(\theta-1)h$. Thus

$$\frac{\delta E}{h}=V_0\psi_0^2\left(\theta-\tfrac12\right)-q_0^2\left(\frac1{c_b}-\frac1{c_w}\right)s,\qquad s=\theta\ \text{or}\ \theta-1 .$$

At $\theta=0$ the mass term vanishes but $-V_0\psi_0^2/2$ remains: a node on the interface, treated as well material, gives its whole cell the well potential. Alignment restores second order if that cell takes half its potential from each side.

When a mass step lies inside an interval, averaging $1/m$ instead of $m$ makes $\delta R$ negative and raises the energy at first order. A numerical stress case, with the barrier mass raised to $0.60\,m_e$ and representing no material, shows this at $\theta=0.4$. The law gives 14.72 meV/nm, as does the measured coefficient.

Expanding the derivative to $-c\psi''-c'\psi'$ before discretizing can do worse. Use central differences with a node on the interface, where $c$ is the mean of the two sides. Let $p_\pm$ be the slopes to the right and left of a node. As $h\to0$ the source term drops out of one row, leaving

$$p_+\left(c_i+\tfrac12hc_i'\right)=p_-\left(c_i-\tfrac12hc_i'\right).$$

Three rows see the jump. For $c_w=3c_b$, in units of $c_b$, the values of $c_i$ are $1,2,3$ and those of $hc_i'$ are $\frac12,1,\frac12$. The slope ratio across the interface becomes

$$\frac{3/4}{5/4}\cdot\frac{3/2}{5/2}\cdot\frac{11/4}{13/4}=0.305,$$

whereas flux continuity requires $1/3$. The stress case has this mass ratio. Its energy converges to 0.18175 eV instead of 0.18531 eV, an error of $-3.56$ meV that refinement does not remove.

## A GaN transistor channel

Take an AlGaN/GaN high-electron-mobility transistor with rough typical values: masses $0.20\,m_e$ in the GaN and $0.23\,m_e$ in the barrier, a step of 0.45 eV, a mean channel field of 0.9 MV/cm and a barrier field of 0.4 MV/cm. In the units used here, $F=0.09$ and $F_b=0.04$ eV/nm, $c_w=0.1905$ and $c_b=0.1657$ eV nm². Matching Airy functions at the interface solves this model without a mesh and gives $E_0=0.2051$ eV, $\psi_0^2=0.1929$ nm⁻¹ and $q_0\psi_0=0.04007$ eV.

Then $u_b=0.2449$ eV and $u_w=-0.2051$ eV, so

$$B=0.04007\left(\frac{0.2449}{0.1657}+\frac{0.2051}{0.1905}\right)=0.102\ \text{eV/nm}^2 .$$

The first two terms of $C_0$ are 17.1 and 1.0 meV/nm². The integral term subtracts 7.7, leaving $C_0=10.4$ meV/nm². For $\theta=0.4$,

$$D=0.04007\,(-0.355+0.103-0.172)\ \text{eV/nm}^2=-17.0\ \text{meV/nm}^2,$$

and the total is $-6.6$ meV/nm². The errors $E_h-E_0$, in meV, are:

| $h$ (nm) | aligned | offset 0.4 | sampled, offset 0.4 |
|---|---|---|---|
| 0.4 | 1.63 | −0.88 | −6.93 |
| 0.2 | 0.414 | −0.242 | −2.87 |
| 0.1 | 0.104 | −0.063 | −1.28 |
| 0.05 | 0.026 | −0.016 | −0.60 |

Between $h=0.02$ and 0.01 nm the observed orders are 2.00, 1.99 and 1.02. The offset mesh has the smaller error here, so alignment does not by itself minimize the error. The coefficient is positive at $\theta=0.25$, negative at 0.4 and 0.5, and positive again at 0.75. At an offset where it passes through zero, a single small error says little about the order of the method.

What a fixed offset provides is a regular error. Extrapolation from $h$ and $h/2$ uses $(4E_{h/2}-E_h)/3$. If the coarse mesh is aligned and the fine one has offset $\theta$, the errors leave

$$\frac13\left[4(C_0+D)\frac{h^2}{4}-C_0h^2\right]=\frac{Dh^2}{3}.$$

For $h=0.2$ nm and $\theta=0.4$ this is $-0.227$ meV; the computed value is $-0.222$ meV. With both meshes aligned, the remaining error is 0.0006 meV. For extrapolation with exact integrals, the offset should therefore be the same on both meshes.

## The model beside a real channel

The mesh error is soon smaller than the error of the model. At a sheet density of $10^{13}$ cm⁻² and relative permittivity 10, the full sheet charge gives a field of 1.81 MV/cm, and the chosen mean field is about half of it. The field just inside the GaN is about 7% lower, because that part of the electron lies in the barrier. This is below a rough GaN breakdown field of 3 MV/cm, but the model does not describe the larger fields that may occur at a gate edge. Replacing the fixed field by the self-consistent Hartree potential of one occupied subband, with the barrier field held fixed, raises $E_0$ by 30 meV, or 15% of its fixed-field value. Unscreened exchange shifts the subband bottom by $-75$ meV; screening, omitted here, would reduce its size. A rough two-band estimate of nonparabolicity, made in the well alone and ignoring its effect on the interface condition, gives $-2$ meV. Most of this comes from terms at the interface: the same energy-dependent mass placed inside the flux of the well, with the barrier mass fixed, gives only $-0.3$ meV, so only the order of size is meaningful. A 10% larger well mass gives $-3.5$ meV. The sampled offset mesh at $h=0.4$ nm errs by more than either of these last two.

The assumption of one occupied subband fails. In the Hartree potential, with the wall at 20 nm, the next level lies 53 meV above the first, while the Fermi level of a single subband would lie 119 meV above it at 300 K. Holding that Fermi level fixed puts 57% of the original density into that next level in addition to the first, which violates the fixed total. This percentage is not a subband population. With all the charge assigned to the first subband, the potential levels off deep in the GaN, slightly below the next level. That level is therefore held in by the wall, not by the interface field, and both its energy and the number of levels below the Fermi level depend on where the wall is placed. Filling several subbands self-consistently at 300 K, still without buffer charge, raises $E_0$ by about 35 meV instead of 30, places the next level about 113 meV above the first, and leaves about 85% of the electrons in the first. A quantitative channel calculation needs several subbands and the buffer charge in the electrostatics. At the chosen barrier field, direct tunnelling from $E_0$ through the ideal 20 nm barrier is negligible, with a semiclassical factor of about $10^{-34}$. This holds for that bias only: near pinch-off the barrier field rises to about 2 MV/cm, the barrier seen from the gate becomes triangular, and the factor grows by many orders of magnitude. Leakage through defects is outside the model.

## Computed results

```
Masses well, barrier: 0.20, 0.23 m_e
Conduction-band step: 0.450 eV
Model fields well, barrier: 0.90, 0.40 MV/cm
c well, barrier: 0.19050, 0.16565 eV nm^2
Exact model E0, E1: 0.2051207, 0.4000799 eV
Interface psi0^2: 0.192933 nm^-1
Interface q0*psi0: 0.040071 eV
Weighted symmetry error (relative): 4.79e-17
Unweighted matrix asymmetry (relative): 0.210
Energy errors in meV: h(nm), aligned, offset 0.4, sampled offset 0.4
  0.40   1.629582  -0.882400  -6.931927
  0.20   0.414383  -0.241767  -2.866468
  0.10   0.104053  -0.063125  -1.281976
  0.05   0.026042  -0.016115  -0.603088
Observed orders (same columns): 2.000, 1.994, 1.019
Integral rule: offset, predicted C (meV/nm^2), error at h=0.1 nm (meV)
  0.00   10.4207   0.104053
  0.25   3.0561   0.034116
  0.40  -6.5785  -0.063125
  0.50  -15.1747  -0.151701
  0.75   4.8309   0.044106
Sampled rule: offset, predicted first-order coefficient (meV/nm)
  0.00  -43.4098
  0.25  -23.3432
  0.40  -11.3032
  0.75   23.3432
Extrapolation error, both aligned: 0.610 micro-eV
Extrapolation error, offsets 0 then 0.4: -222.294 micro-eV
Stress barrier mass: 0.60 m_e
Stress exact E0: 0.1853103 eV
Stress mean-1/m coefficient, law and measured: 14.7198, 14.7197 meV/nm
Expanded-form wrong limit, predicted and measured: 0.1817469, 0.1817533 eV
Expanded-form limiting error: -3.5634 meV
Sheet density: 1.00e+13 cm^-2; relative permittivity: 10.0
Full-density field: 1.810 MV/cm; rough GaN breakdown: 3.0 MV/cm
Hartree E0, E1: 0.2353, 0.2880 eV
Hartree minus fixed-field E0: 30.18 meV
Unscreened exchange at subband bottom: -75.14 meV
Nonparabolic shift (rough gap 3.4 eV): -2.21 meV
E0 change for 10% larger well mass: -3.49 meV
At 300 K: kT 25.85 meV, EF-E0 119.44 meV, second-subband estimate 57.30%
At 425 K: kT 36.62 meV, EF-E0 118.27 meV, second-subband estimate 59.48%
WKB factor through 20 nm barrier: 2.09e-34 (dimensionless)
```
